# How Tension Changes the Flexural Heat Capacity of a Suspended Sheet: a numerical check

```python
# Result under test: in the continuum model without a zone cutoff, a suspended
# sheet under isotropic tension has flexural modes
#   rho*omega^2 = kappa*q^4 + tension*q^2,
# so its flexural heat capacity per area is linear in T well above
#   T_star = hbar*tension/(kB*sqrt(kappa*rho)) and quadratic in T well below it;
# the two laws meet at T_cross = pi^2/(36*zeta(3)) * T_star.
# Symbols: rho areal mass density, kappa bending rigidity, q wave number,
# young and poisson in-plane elastic constants, strain biaxial strain.
# Internal units are SI; material parameters are rough round values.
import numpy as np
from scipy.constants import hbar, k as kB, e as eV, m_e
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta

kappa = 10 * eV
rho = 3e-6
young, poisson, strain = 150.0, 0.25, 0.01
cell_area = 0.09e-18
drum_side = 1e-6
electron_mass, degeneracy, electron_density = 0.5 * m_e, 4, 1e17
substrate_spring = 5e19

tension = young * strain / (1 - poisson)
area_modulus = young / (2 * (1 - poisson))
q_cross = np.sqrt(tension / kappa)
sound_flex = np.sqrt(tension / rho)
T_star = hbar * tension / (kB * np.sqrt(kappa * rho))
T_cross = np.pi**2 / (36 * zeta(3)) * T_star
linear_coef = np.pi / 12 * kB**2 / hbar * np.sqrt(rho / kappa)
quadratic_coef = 3 * zeta(3) / np.pi * kB**3 * rho / (hbar**2 * tension)
deficit = kB * tension / (8 * np.pi * kappa)
q_zone = np.sqrt(4 * np.pi / cell_area)

Q_ALL = np.geomspace(10.0, 1e12, 8001)
Q_ZONE = np.geomspace(10.0, q_zone, 8001)


def omega(q, tau):
    return np.sqrt((kappa * q**4 + tau * q**2) / rho)


def mode_capacity(x):
    """Heat capacity of one oscillator in units of kB, x = hbar*omega/(kB*T)."""
    half = np.clip(x / 2, 1e-12, 350.0)
    return (half / np.sinh(half))**2


def occupation(x):
    return 1 / np.expm1(np.clip(x, 1e-14, 700.0))


def per_area(values, q):
    """Integral of values*q*dq/(2*pi), trapezoidal rule in ln(q)."""
    y = q**2 * values / (2 * np.pi)
    step = np.log(q[-1] / q[0]) / (len(q) - 1)
    return step * (y.sum() - 0.5 * (y[0] + y[-1]))


def capacity(T, tau, q=Q_ALL):
    return kB * per_area(mode_capacity(hbar * omega(q, tau) / (kB * T)), q)


def energy(T, tau):
    w = omega(Q_ALL, tau)
    return per_area(hbar * w * occupation(hbar * w / (kB * T)), Q_ALL)


def exponent(T):
    d = 1e-3
    ratio = capacity(T * np.exp(d), tension) / capacity(T * np.exp(-d), tension)
    return np.log(ratio) / (2 * d)


def scaling_function(t):
    def integrand(x):
        return mode_capacity(x) * 2 * x * t / np.sqrt(1 + 4 * x**2 * t**2)
    parts = [(0, 0.1), (0.1, 2), (2, 15), (15, 80)]
    return sum(quad(integrand, a, b, epsabs=1e-12, limit=200)[0] for a, b in parts)


# Tension from the strain energy of a stretched sheet given a small slope.
lame = young * poisson / (1 - poisson**2)
shear = young / (2 * (1 + poisson))


def strain_energy(slope):
    u = strain * np.eye(2) + 0.5 * np.outer(slope, slope)
    return 0.5 * lame * np.trace(u)**2 + shear * np.sum(u * u)


slope = np.array([6e-4, 8e-4])
tau_found = (strain_energy(slope) - strain_energy(0 * slope)) / (0.5 * slope @ slope)
assert abs(tau_found / tension - 1) < 1e-4

# Frequency from the full area and curvature energy of a rippled surface.
phase = 2 * np.pi * np.arange(256) / 256
for q in (0.3 * q_cross, q_cross, 3 * q_cross):
    amplitude = 1e-3 / q
    h1 = -amplitude * q * np.sin(phase)
    h2 = -amplitude * q**2 * np.cos(phase)
    stretch = np.sqrt(1 + h1**2)
    potential = np.mean(tension * (stretch - 1)
                        + 0.5 * kappa * (h2 / stretch**3)**2 * stretch)
    frequency = np.sqrt((2 * potential / amplitude**2) / (rho / 2))
    assert abs(frequency / omega(q, tension) - 1) < 1e-5

# Temperature derivative of the energy against the density-of-states formula.
for t in (0.03, 0.2, 1.0, 5.0):
    T = t * T_star
    slope_T = (energy(T * 1.0001, tension) - energy(T * 0.9999, tension)) / (2e-4 * T)
    formula = kB**2 * T / (4 * np.pi * hbar) * np.sqrt(rho / kappa) * scaling_function(t)
    assert abs(slope_T / formula - 1) < 1e-6

# Explicit sum over the discrete modes of a periodic sheet.
side = 2e-7
m = 2 * np.pi / side * np.arange(-150, 151)
q_grid = np.hypot(m[:, None], m[None, :])
mode_sum = kB * mode_capacity(hbar * omega(q_grid, tension) / (kB * T_cross)).sum() / side**2
assert abs(mode_sum / capacity(T_cross, tension) - 1) < 1e-6

# Limiting laws, their first corrections, and the crossing of numerical limits.
assert abs(capacity(T_star, 0.0) / (linear_coef * T_star) - 1) < 1e-6
t = 0.005
loss = 1 - capacity(t * T_star, tension) / (quadratic_coef * (t * T_star)**2)
assert abs(loss / (40 * zeta(5) / zeta(3) * t**2) - 1) < 0.01
T = 50 * T_star
assert abs((linear_coef * T - capacity(T, tension)) / deficit - 1) < 0.01
T_low = 1e-3 * T_star
crossing = (capacity(T_star, 0.0) / T_star) / (capacity(T_low, tension) / T_low**2)
assert abs(crossing / T_cross - 1) < 1e-4
assert abs(exponent(T_low) - 2) < 1e-3 and abs(exponent(1e3 * T_star) - 1) < 1e-3

# Unequal tensions, in units q_cross = 1 and T_star = 1.
s = np.linspace(-24.0, 2.5, 900)
qx, qy = np.exp(s)[:, None], np.exp(s)[None, :]


def directional_capacity(t, ax, ay):
    w = np.sqrt((qx**2 + qy**2)**2 + ax * qx**2 + ay * qy**2)
    return np.sum(qx * qy * mode_capacity(w / t)) * (s[1] - s[0])**2 / np.pi**2


ratio = directional_capacity(1e-3, 1, 0.25) / directional_capacity(1e-3, 1, 1)
assert abs(ratio / 2 - 1) < 1e-3
uniaxial_exponent = np.log2(directional_capacity(1.4142e-4, 1, 0)
                            / directional_capacity(0.7071e-4, 1, 0))
assert abs(uniaxial_exponent - 1.5) < 2e-3

# In-plane acoustic modes.
v_long = np.sqrt(young / (rho * (1 - poisson**2)))
v_trans = np.sqrt(shear / rho)


def inplane_capacity(T, q=Q_ZONE):
    return kB * sum(per_area(mode_capacity(hbar * v * q / (kB * T)), q)
                    for v in (v_long, v_trans))


inplane_ratio = strain * (1 + poisson) * (3 - poisson) / (1 - poisson)
found = inplane_capacity(T_low, Q_ALL) / capacity(T_low, tension)
assert abs(found / inplane_ratio - 1) < 1e-3
T_equal = brentq(lambda T: inplane_capacity(T) - capacity(T, tension, Q_ZONE), 1, 200)


# Ripples: half the mean square slope is the tension derivative of free energy.
def thermal_ripple(T, q=Q_ALL):
    w = omega(q, tension)
    return 0.5 * per_area(q**2 * hbar / (rho * w) * occupation(hbar * w / (kB * T)), q)


def free_energy(T, tau):
    x = np.clip(hbar * omega(Q_ALL, tau) / (kB * T), 1e-14, 700.0)
    return kB * T * per_area(np.log(-np.expm1(-x)), Q_ALL)


derivative = (free_energy(T_cross, tension * 1.001)
              - free_energy(T_cross, tension * 0.999)) / (0.002 * tension)
assert abs(derivative / thermal_ripple(T_cross) - 1) < 1e-4
zero_ripple = 0.5 * per_area(Q_ZONE**2 * hbar / (2 * rho * omega(Q_ZONE, tension)), Q_ZONE)

# Electrons at fixed density, energies in units of the Fermi energy.
e_grid = np.linspace(0.0, 4.0, 20001)


def electron_energy(t):
    mu = t * np.log(np.expm1(1 / t))
    y = e_grid / (np.exp((e_grid - mu) / t) + 1)
    return (e_grid[1] - e_grid[0]) * (y.sum() - 0.5 * (y[0] + y[-1]))


electron_slope = (electron_energy(0.0505) - electron_energy(0.0495)) / 0.001
assert abs(electron_slope / (np.pi**2 / 3 * 0.05) - 1) < 1e-4
electron_states = degeneracy * electron_mass / (2 * np.pi * hbar**2)
electron_coef = np.pi**2 / 3 * kB**2 * electron_states
T_fermi = electron_density / electron_states / kB

# Square drum with supported edges.
n = np.pi / drum_side * np.arange(1, 1001)
drum_x = hbar * omega(np.hypot(n[:, None], n[None, :]), tension) / kB


def drum_ratio(T):
    return kB * mode_capacity(drum_x / T).sum() / drum_side**2 / capacity(T, tension)


# Contact with a rigid substrate, modelled as a spring constant per area.
# A real substrate vibrates and carries the sheet's mass with it, which adds
# far more heat capacity at T_cross than this rigid limit leaves.
gapped = np.sqrt(omega(Q_ALL, tension)**2 + substrate_spring / rho)
gapped_capacity = kB * per_area(mode_capacity(hbar * gapped / (kB * T_cross)), Q_ALL)

nano = 1e9
print("INPUT (rough values, suspended dichalcogenide-type monolayer)")
print(f"bending rigidity = {kappa/eV:.1f} eV; areal density = {rho:.1e} kg/m2")
print(f"Young modulus = {young:.0f} N/m; Poisson ratio = {poisson:.2f}")
print(f"biaxial strain = {100*strain:.1f} %; cell area = {cell_area*1e18:.2f} nm2")
print("CROSSOVER")
print(f"tension = {tension:.3f} N/m; area modulus = {area_modulus:.1f} N/m")
print(f"crossover wave number q_c = {q_cross/nano:.3f} 1/nm")
print(f"crossover wavelength 2 pi/q_c = {2*np.pi/q_cross*nano:.2f} nm")
print(f"zone cutoff wave number = {q_zone/nano:.2f} 1/nm")
print(f"flexural sound speed = {sound_flex:.0f} m/s")
print(f"T_star = {T_star:.3f} K; kB T_star = {kB*T_star/eV*1e3:.3f} meV")
print(f"T_cross/T_star = {T_cross/T_star:.4f}; T_cross = {T_cross:.3f} K")
print(f"linear-law coefficient = {linear_coef*nano:.1f} nJ/(m2 K2)")
print(f"quadratic-law coefficient = {quadratic_coef*nano:.1f} nJ/(m2 K3)")
print(f"high-T deficit, continuum band without cutoff = {deficit*nano:.1f} nJ/(m2 K)")
for target in (1.9, 1.5, 1.1):
    T = brentq(lambda T: exponent(T) - target, 0.01 * T_star, 100 * T_star)
    print(f"local exponent {target:.1f} at T = {T:.3f} K = {T/T_star:.3f} T_star")
print(f"uniaxial tension: low-T exponent = {uniaxial_exponent:.3f}")
print("TABLE: T (K); C with tension, C without, C in-plane (nJ/(m2 K)); exponent")
for T in (0.1, 0.5, T_cross, 5.0, 10.0, 30.0):
    print(f"{T:7.3f} {capacity(T, tension)*nano:10.2f} {capacity(T, 0.0)*nano:10.2f}"
          f" {inplane_capacity(T)*nano:10.3f} {exponent(T):7.3f}")
print("NEGLECTED EFFECTS")
print(f"in-plane speeds: longitudinal {v_long:.0f}, transverse {v_trans:.0f} m/s")
print(f"in-plane/flexural C, low-T limit = {inplane_ratio:.4f}")
print(f"in-plane/flexural C at T_cross = "
      f"{inplane_capacity(T_cross)/capacity(T_cross, tension):.4f}")
print(f"in-plane C equals flexural C at T = {T_equal:.1f} K")
print(f"electrons: mass {electron_mass/m_e:.2f} m_e, spin-valley factor {degeneracy}, "
      f"density {electron_density/1e4:.1e} 1/cm2")
print(f"Fermi temperature = {T_fermi:.0f} K; "
      f"electron coefficient = {electron_coef*nano:.2f} nJ/(m2 K2)")
print(f"electron/flexural C at T_cross = "
      f"{electron_coef*T_cross/capacity(T_cross, tension):.4f}")
print(f"electron C equals quadratic law at T = {electron_coef/quadratic_coef:.4f} K")
print(f"drum side = {drum_side*1e6:.1f} um; lowest mode hbar omega/kB = {drum_x[0,0]:.4f} K")
print(f"drum C/large-sheet C: {drum_ratio(0.1):.4f} at 0.1 K, "
      f"{drum_ratio(T_cross):.4f} at T_cross")
print(f"thermal ripple tension shift at T_cross = "
      f"{100*area_modulus*thermal_ripple(T_cross)/tension:.2e} %")
print(f"thermal ripple tension shift at 300 K = "
      f"{100*area_modulus*thermal_ripple(300.0, Q_ZONE)/tension:.2f} %")
print(f"zero-point ripple tension shift = {100*area_modulus*zero_ripple/tension:.2f} %")
for T in (30.0, 300.0):
    print(f"C with zone cutoff/C without cutoff at {T:.0f} K = "
          f"{capacity(T, tension, Q_ZONE)/capacity(T, tension):.4f}")
change = 1 - capacity(300.0, tension, Q_ZONE) / capacity(300.0, 0.0, Q_ZONE)
print(f"flexural C lowered by tension at 300 K, with cutoff = {100*change:.3f} %")
print(f"substrate spring = {substrate_spring:.1e} N/m3; "
      f"gap/kB = {hbar*np.sqrt(substrate_spring/rho)/kB:.1f} K")
print(f"supported/suspended C at T_cross, rigid substrate = {gapped_capacity/capacity(T_cross, tension):.1e}")
print("no test failed")
```

Running it gives:

```
INPUT (rough values, suspended dichalcogenide-type monolayer)
bending rigidity = 10.0 eV; areal density = 3.0e-06 kg/m2
Young modulus = 150 N/m; Poisson ratio = 0.25
biaxial strain = 1.0 %; cell area = 0.09 nm2
CROSSOVER
tension = 2.000 N/m; area modulus = 100.0 N/m
crossover wave number q_c = 1.117 1/nm
crossover wavelength 2 pi/q_c = 5.62 nm
zone cutoff wave number = 11.82 1/nm
flexural sound speed = 816 m/s
T_star = 6.968 K; kB T_star = 0.600 meV
T_cross/T_star = 0.2281; T_cross = 1.589 K
linear-law coefficient = 647.5 nJ/(m2 K2)
quadratic-law coefficient = 407.5 nJ/(m2 K3)
high-T deficit, continuum band without cutoff = 685.7 nJ/(m2 K)
local exponent 1.9 at T = 0.308 K = 0.044 T_star
local exponent 1.5 at T = 1.376 K = 0.197 T_star
local exponent 1.1 at T = 9.898 K = 1.421 T_star
uniaxial tension: low-T exponent = 1.500
TABLE: T (K); C with tension, C without, C in-plane (nJ/(m2 K)); exponent
  0.100       4.05      64.75      0.187   1.986
  0.500      89.65     323.77      4.669   1.803
  1.589     593.67    1029.07     47.166   1.456
  5.000    2655.23    3237.68    466.881   1.186
 10.000    5845.04    6475.37   1867.526   1.099
 30.000   18759.77   19426.10  16800.277   1.035
NEGLECTED EFFECTS
in-plane speeds: longitudinal 7303, transverse 4472 m/s
in-plane/flexural C, low-T limit = 0.0458
in-plane/flexural C at T_cross = 0.0794
in-plane C equals flexural C at T = 33.7 K
electrons: mass 0.50 m_e, spin-valley factor 4, density 1.0e+13 1/cm2
Fermi temperature = 278 K; electron coefficient = 16.35 nJ/(m2 K2)
electron/flexural C at T_cross = 0.0438
electron C equals quadratic law at T = 0.0401 K
drum side = 1.0 um; lowest mode hbar omega/kB = 0.0277 K
drum C/large-sheet C: 0.9437 at 0.1 K, 0.9950 at T_cross
thermal ripple tension shift at T_cross = 3.81e-04 %
thermal ripple tension shift at 300 K = 1.92 %
zero-point ripple tension shift = 0.65 %
C with zone cutoff/C without cutoff at 30 K = 1.0000
C with zone cutoff/C without cutoff at 300 K = 0.6677
flexural C lowered by tension at 300 K, with cutoff = 0.219 %
substrate spring = 5.0e+19 N/m3; gap/kB = 31.2 K
supported/suspended C at T_cross, rigid substrate = 2.6e-06
no test failed
```
